**Effective permittivity and gate-induced strain of a laterally clamped c-plane layer**

With fixed lateral strain and a traction-free top face, the layer responds with permittivity `kappa_eff = kappa33 + e33²/C33`, where `kappa33` is the constant-strain permittivity, `e33` the piezoelectric constant and `C33` the stiffness at constant field. For a channel at zero temperature whose subband bottom stays fixed relative to the buffer band edge, the vertical strain above threshold changes with gate voltage at the rate `-e33/[C33 (d + kappa_eff r)]`, where `d` is the barrier thickness and `r` the filling term of the electron channel. The program asserts the permittivity, the zero-field polarisation and the strain against a solution of the full 6×6 elastic problem. It also makes a discretised energy of the whole buffer, barrier, channel and gate stack stationary, and asserts that charge, field and strain agree with the formulas at five biases, two of them below threshold. A third test minimises a nonlinear slab energy and compares the electrostatic squeeze with its leading-order estimate. For the round model parameters, the output shows a permittivity increase of 2.8 %, a threshold of −2.94 V and a thickness change of −2.42 pm/V above threshold. Below threshold the strain in this model does not change with bias, because the channel is then empty, the buffer charge is independent of the gate and fringing fields at the gate edges are left out. In a real device, thermally excited electrons, a self-consistent subband energy and fringing fields leave some modulation there.

## Numerical verification

```python
"""
Result under test: a c-plane wurtzite layer with fixed lateral strain and a
traction-free top face has D3 = P_b + kappa_eff*E3, where
    kappa_eff = kappa33 + e33**2/C33,
    eps3 = -2*(C13/C33)*eps1 + (e33/C33)*E3,
and, at zero temperature with the subband bottom fixed to the buffer band edge,
a gate above a populated electron channel changes the strain at the rate
    d eps3/d V_G = -e33 / (C33*(d + kappa_eff*r)).
Symbols: C stiffness at constant field, e piezoelectric constants, kappa33
permittivity at constant strain, eps1 lateral strain, d barrier thickness,
r = pi*hbar^2/(m*q^2) filling term of a two-dimensional electron sheet.
The z axis points along [0001] from the buffer to the gate.
Consistent units: nm, V, V/nm, GPa, C/m^2, J/m^2; permittivity in nF/m.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

q = const.e
vacuum = const.epsilon_0 * 1e9            # nF/m

# Round model parameters
C11, C12, C13, C33, C44 = 350.0, 140.0, 100.0, 400.0, 100.0   # GPa
e31, e33, e15 = -0.5, 1.0, -0.3                              # C/m^2
kappa_rel = 10.0
kappa33 = kappa_rel * vacuum
eps1 = 0.005
P0_barrier, P_buffer = -0.040, -0.030                        # C/m^2
e33_buffer = 0.8                                             # C/m^2
d, buffer_thickness = 20.0, 100.0                            # nm
schottky, band_step, subband = 1.2, 0.4, 0.1                 # V
mass_ratio = 0.2
r = np.pi * const.hbar**2 / (mass_ratio * const.m_e * q**2)  # V m^2/C

# Derived formulas
kappa_eff = kappa33 + e33**2 / C33
P_b = P0_barrier + 2 * eps1 * (e31 - e33 * C13 / C33)
sigma_pi = P_buffer - P_b
V_th = schottky - band_step + subband - sigma_pi * d / kappa_eff
slope = -e33 / (C33 * (d + kappa_eff * r))
elastic_strain = -2 * C13 / C33 * eps1


def formula_state(V):
    """Channel charge, barrier field and vertical strain from the formulas."""
    s = max(0.0, (V - V_th) / (d / kappa_eff + r))
    field = (sigma_pi - s) / kappa_eff
    return s, field, elastic_strain + e33 / C33 * field


# Test 1: full elastic tensor under different mechanical constraints
stiff = np.zeros((6, 6))
stiff[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
stiff[3, 3] = stiff[4, 4] = C44
stiff[5, 5] = (C11 - C12) / 2
piezo = np.zeros((3, 6))
piezo[2, :3] = [e31, e31, e33]
piezo[0, 4] = piezo[1, 3] = e15


def tensor_response(free, lateral, field):
    """Strain and D3 when the stresses listed in free vanish."""
    strain = np.zeros(6)
    strain[:2] = lateral
    held = [i for i in range(6) if i not in free]
    load = piezo[2, free] * field - stiff[np.ix_(free, held)] @ strain[held]
    strain[free] = np.linalg.solve(stiff[np.ix_(free, free)], load)
    return strain, P0_barrier + piezo[2] @ strain + kappa33 * field


top_free = [2, 3, 4]
strain_a, D_a = tensor_response(top_free, eps1, 0.0)
strain_b, D_b = tensor_response(top_free, eps1, 0.1)
assert np.isclose((D_b - D_a) / 0.1, kappa_eff, rtol=1e-10)
assert np.isclose(D_a, P_b, rtol=1e-10)
assert np.isclose(strain_b[2], elastic_strain + e33 / C33 * 0.1, rtol=1e-10)
all_free = list(range(6))
kappa_free = (tensor_response(all_free, 0.0, 0.1)[1]
              - tensor_response(all_free, 0.0, 0.0)[1]) / 0.1
assert kappa_free > kappa_eff * 1.001 > kappa33

# Test 2: whole stack from one energy functional, no eliminated formulas
n_buffer, n_barrier = 4, 5
n_el = n_buffer + n_barrier
in_barrier = np.arange(n_el) >= n_buffer
h = np.where(in_barrier, d / n_barrier, buffer_thickness / n_buffer)
lateral = np.where(in_barrier, eps1, 0.0)
P_el = np.where(in_barrier, P0_barrier, P_buffer)
e33_el = np.where(in_barrier, e33, e33_buffer)


def functional(x, V):
    """Energy per area; x holds displacements, potentials, channel charge."""
    u = np.concatenate(([0.0], x[:n_el]))
    phi = np.concatenate((x[n_el:2 * n_el], [V - schottky]))
    s = x[-1]
    strain, field = np.diff(u) / h, -np.diff(phi) / h
    elastic = 0.5 * C33 * strain**2 + 2 * C13 * lateral * strain
    polar = P_el + 2 * e31 * lateral + e33_el * strain
    layers = np.sum(h * (elastic - polar * field - 0.5 * kappa33 * field**2))
    channel = s * (subband - band_step - phi[n_buffer]) + 0.5 * r * s**2
    return layers + P_buffer * phi[0] + channel


def stack_state(V):
    """Stationary point of the quadratic functional, with charge s >= 0."""
    size = 2 * n_el + 1
    unit, zero = np.eye(size), np.zeros(size)
    g0 = functional(zero, V)
    g1 = np.array([functional(v, V) for v in unit])
    hess = np.array([[functional(a + b, V) for b in unit] for a in unit])
    hess = hess - g1[:, None] - g1[None, :] + g0
    grad = np.array([(functional(v, V) - functional(-v, V)) / 2 for v in unit])
    x = np.linalg.solve(hess, -grad)
    if x[-1] < 0:                          # depleted channel
        x = np.append(np.linalg.solve(hess[:-1, :-1], -grad[:-1]), 0.0)
    strain = np.diff(np.concatenate(([0.0], x[:n_el]))) / h
    phi = np.concatenate((x[n_el:2 * n_el], [V - schottky]))
    return x[-1], -np.diff(phi) / h, strain


biases = [-4.0, -3.5, -2.0, -1.0, 0.0]
stack = {}
for V in biases:
    s, fields, strains = stack_state(V)
    stack[V] = (s, fields[-1], strains[-1])
    s_f, field_f, strain_f = formula_state(V)
    assert abs(s - s_f) < 1e-8
    assert np.allclose(fields[in_barrier], field_f, atol=1e-7)
    assert np.allclose(strains[in_barrier], strain_f, atol=1e-9)
    assert np.allclose(fields[~in_barrier], 0.0, atol=1e-7)
    assert np.allclose(strains[~in_barrier], 0.0, atol=1e-9)

slope_stack = stack[0.0][2] - stack[-1.0][2]      # per volt
assert np.isclose(slope_stack, slope, rtol=1e-5)
assert abs(stack[-3.5][2] - stack[-4.0][2]) < 1e-9
kappa_stack = -((stack[0.0][0] - stack[-2.0][0])
                / (stack[0.0][1] - stack[-2.0][1]))
assert np.isclose(kappa_stack, kappa_eff, rtol=1e-5)

# Test 3: size of the electrostatic squeeze left out of linear theory
E_dep = sigma_pi / kappa_eff
V_slab = E_dep * d


def slab_energy(strain):
    return (0.5 * C33 * d * strain**2 - e33 * strain * V_slab
            - 0.5 * kappa33 * V_slab**2 / (d * (1 + strain)))


linear_strain = e33 * E_dep / C33
best = minimize_scalar(slab_energy, bounds=(0.0, 2 * linear_strain),
                       method="bounded", options={"xatol": 1e-12}).x
squeeze = best / linear_strain - 1
squeeze_formula = -kappa33 * E_dep / (2 * e33)
assert np.isclose(squeeze, squeeze_formula, rtol=0.02)

# Same device with the constant-strain permittivity in place of kappa_eff
V_th_bare = schottky - band_step + subband - sigma_pi * d / kappa33
s_bare = -V_th_bare / (d / kappa33 + r)
s_zero = formula_state(0.0)[0]

print("INPUTS")
print(f"C13, C33 = {C13:.0f}, {C33:.0f} GPa")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"e31, e33, e15 = {e31:.2f}, {e33:.2f}, {e15:.2f} C/m^2")
print(f"buffer e33 = {e33_buffer:.2f} C/m^2 (other constants as barrier)")
print(f"relative permittivity at constant strain = {kappa_rel:.2f}")
print(f"lateral strain of barrier = {eps1:.4f}")
print(f"P0 barrier, P buffer = {P0_barrier:.4f}, {P_buffer:.4f} C/m^2")
print(f"barrier thickness = {d:.1f} nm")
print(f"Phi_B, DeltaE_c, E0 (over q) = {schottky}, {band_step}, {subband} V")
print(f"electron mass / free mass = {mass_ratio}")
print("PERMITTIVITY")
print(f"kappa33 = {kappa33:.5f} nF/m")
print(f"e33^2/C33 = {e33**2 / C33:.5f} nF/m")
print(f"kappa_eff = {kappa_eff:.5f} nF/m")
print(f"kappa_eff relative to vacuum = {kappa_eff / vacuum:.4f}")
print(f"increase over kappa33 = {100 * (kappa_eff / kappa33 - 1):.3f} %")
print(f"all faces free, relative to vacuum = {kappa_free / vacuum:.4f}")
print(f"kappa_eff from stack energy = {kappa_stack:.5f} nF/m")
print("CHARGE AND THRESHOLD")
print(f"P_b = {P_b:.5f} C/m^2")
print(f"sigma_pi = {sigma_pi:.5f} C/m^2")
print(f"r = {r:.4f} V m^2/C")
print(f"kappa_eff*r = {kappa_eff * r:.4f} nm")
print(f"V_th = {V_th:.4f} V")
print(f"V_th with kappa33 alone = {V_th_bare:.4f} V")
print(f"depleted barrier field = {E_dep:.5f} V/nm")
print(f"depleted field with kappa33 alone = {sigma_pi / kappa33:.5f} V/nm")
print(f"s at zero bias = {s_zero:.6f} C/m^2")
print(f"n at zero bias = {s_zero / q * 1e-4:.4e} cm^-2")
print(f"s at zero bias with kappa33 alone = {s_bare:.6f} C/m^2")
print("STRAIN, from the stack energy")
print(f"elastic part of eps3 = {elastic_strain:.6f}")
for V in biases:
    s, field, strain = stack[V]
    print(f"V_G = {V:.1f} V: s = {s:.6f} C/m^2, E_b = {field:.5f} V/nm, "
          f"eps3 = {strain:.7f}")
print(f"slope formula = {slope:.5e} per V")
print(f"slope from stack energy = {slope_stack:.5e} per V")
print(f"slope for r = 0 = {-e33 / (C33 * d):.5e} per V")
print(f"thickness change per volt = {slope * d * 1e3:.4f} pm/V")
print("ELECTROSTATIC SQUEEZE, at the depleted field")
print(f"field-induced strain, linear = {linear_strain:.6e}")
print(f"squeeze fraction, minimised energy = {100 * squeeze:.4f} %")
print(f"squeeze fraction, formula = {100 * squeeze_formula:.4f} %")
print("every check passed")
```

Printed output:

```
INPUTS
C13, C33 = 100, 400 GPa
C11, C12, C44 = 350, 140, 100 GPa
e31, e33, e15 = -0.50, 1.00, -0.30 C/m^2
buffer e33 = 0.80 C/m^2 (other constants as barrier)
relative permittivity at constant strain = 10.00
lateral strain of barrier = 0.0050
P0 barrier, P buffer = -0.0400, -0.0300 C/m^2
barrier thickness = 20.0 nm
Phi_B, DeltaE_c, E0 (over q) = 1.2, 0.4, 0.1 V
electron mass / free mass = 0.2
PERMITTIVITY
kappa33 = 0.08854 nF/m
e33^2/C33 = 0.00250 nF/m
kappa_eff = 0.09104 nF/m
kappa_eff relative to vacuum = 10.2824
increase over kappa33 = 2.824 %
all faces free, relative to vacuum = 10.5711
kappa_eff from stack energy = 0.09104 nF/m
CHARGE AND THRESHOLD
P_b = -0.04750 C/m^2
sigma_pi = 0.01750 C/m^2
r = 7.4707 V m^2/C
kappa_eff*r = 0.6801 nm
V_th = -2.9444 V
V_th with kappa33 alone = -3.0529 V
depleted barrier field = 0.19222 V/nm
depleted field with kappa33 alone = 0.19765 V/nm
s at zero bias = 0.012962 C/m^2
n at zero bias = 8.0904e+12 cm^-2
s at zero bias with kappa33 alone = 0.013083 C/m^2
STRAIN, from the stack energy
elastic part of eps3 = -0.002500
V_G = -4.0 V: s = 0.000000 C/m^2, E_b = 0.19222 V/nm, eps3 = -0.0020195
V_G = -3.5 V: s = 0.000000 C/m^2, E_b = 0.19222 V/nm, eps3 = -0.0020195
V_G = -2.0 V: s = 0.004158 C/m^2, E_b = 0.14655 V/nm, eps3 = -0.0021336
V_G = -1.0 V: s = 0.008560 C/m^2, E_b = 0.09820 V/nm, eps3 = -0.0022545
V_G = 0.0 V: s = 0.012962 C/m^2, E_b = 0.04984 V/nm, eps3 = -0.0023754
slope formula = -1.20889e-04 per V
slope from stack energy = -1.20889e-04 per V
slope for r = 0 = -1.25000e-04 per V
thickness change per volt = -2.4178 pm/V
ELECTROSTATIC SQUEEZE, at the depleted field
field-induced strain, linear = 4.805481e-04
squeeze fraction, minimised energy = -0.8502 %
squeeze fraction, formula = -0.8510 %
every check passed
```
